# Uniform Film or Islands: Photoelectron Attenuation at Two Emission Angles

## Problem

A fluorocarbon film left by a plasma covers a substrate. At normal emission, a photoelectron line from the substrate has 30 percent of the intensity that it has on the bare substrate. What fraction remains at 60° from the surface normal if the film is uniform, and what fraction if it consists of islands covering 80 percent of the surface?

Let $\theta$ be the emission angle measured from the normal, and define

$$R(\theta)=\frac{I_{\text{covered}}(\theta)}{I_{\text{bare}}(\theta)} .$$

Both intensities are taken at the same angle and with the same instrument settings. The datum is $R(0)=0.30$, and $R(60^\circ)$ is wanted.

The model has these assumptions:

- Electrons travel in straight lines and are lost from the line with a single attenuation length $L$ in the film.
- The substrate is smooth, the analyser accepts a narrow range of angles, and the film does not weaken the X-rays noticeably.
- The islands have flat tops and one common height, and the gaps between them are clean.
- The islands and gaps are much wider than the islands are high. This condition is relaxed later.

For lengths, take Hf 4f electrons excited by Al Kα radiation from HfO$_2$ under the film, with $L=3.0$ nm as a round value for illustration. Estimates for fluorocarbon at this electron energy can be nearer 4 nm, which would make the inferred thicknesses about a third larger. Hafnium serves as the marker on the assumption that none of it has entered the film.

## First estimate by scaling

An electron leaving at 60° crosses a flat layer along a path $1/\cos60^\circ=2$ times as long as at normal emission. Attenuation is exponential in path length, so doubling the path squares the transmitted fraction. For the uniform film this gives

$$R(60^\circ)\approx0.30^2=0.09 .$$

For the islands, suppose that they are thick enough to be nearly opaque at 60°. The signal then comes from the clean 20 percent of the surface, and

$$R(60^\circ)\approx0.20 .$$

The second estimate is rough: the islands cannot be opaque at normal emission, where the signal is 0.30 and not 0.20.

## Exact solution within the model

### The bare signal

Let the substrate emit $q$ electrons per unit volume and time towards the analyser, with attenuation length $\Lambda$ in the substrate. An analyser aperture of fixed width accepts a beam of cross-section $A_0$, which corresponds to an area $A_0/\cos\theta$ on the tilted surface. An electron from depth $z$ travels $z/\cos\theta$ to the surface. Hence

$$I_{\text{bare}}=q\,\frac{A_0}{\cos\theta}\int_0^\infty e^{-z/(\Lambda\cos\theta)}\,dz
=q\,\frac{A_0}{\cos\theta}\,\Lambda\cos\theta=qA_0\Lambda .$$

The larger viewed area compensates for the smaller escape depth. If the X-ray spot, and not the analyser, limits the area, the bare signal does depend on angle. That dependence cancels in $R(\theta)$ because both intensities are taken at the same angle.

### The uniform film

A layer of thickness $dz$ is crossed along a path $dz/\cos\theta$, so the current $I$ changes by

$$dI=-I\,\frac{dz}{L\cos\theta}.$$

Dividing by $I$ and integrating over the film thickness $d$ gives

$$R(\theta)=e^{-d/(L\cos\theta)}=\left(e^{-d/L}\right)^{1/\cos\theta}=R(0)^{1/\cos\theta}.$$

At 60° the exponent is 2, and

$$R_{\text{uniform}}(60^\circ)=0.30^2=0.0900 .$$

The thickness follows from the normal signal:

$$d=-L\ln R(0)=3.0\ \text{nm}\times1.204=3.61\ \text{nm}.$$

The attenuation length is needed for the thickness but not for the predicted signal.

### The islands

Let $c=0.80$ be the covered fraction, $t$ the island height and $x=e^{-t/L}$ the transmission of an island at normal emission. For wide islands, nearly every electron passes either through a full island or through none. The currents from the two parts of the surface add:

$$R(\theta)=(1-c)+c\,e^{-t/(L\cos\theta)}=(1-c)+c\,x^{1/\cos\theta}.$$

The clean part is not attenuated at any angle. At $\theta=0$ this reads $R(0)=1-c+cx$, and solving for $x$ gives

$$x=\frac{R(0)-(1-c)}{c}=\frac{0.30-0.20}{0.80}=0.125 .$$

At 60° the island transmission is squared, while the clean contribution stays as it is:

$$R_{\text{islands}}(60^\circ)=0.20+0.80\times0.125^2=0.20+0.0125=0.2125 .$$

The island height is $t=-L\ln x=3.0\ \text{nm}\times2.079=6.24$ nm. Averaged over the whole surface, the film amounts to $ct=4.99$ nm, compared with 3.61 nm for the uniform film that gives the same normal signal. Reading these islands as a uniform film would underestimate the amount of material by 28 percent of its true value.

Since $x$ cannot be negative, the data require $c\ge1-R(0)=0.70$. At the limit $c=0.70$ the islands are opaque, and the signal is 0.30 at both angles. At the other limit, $c=1$, the uniform result returns.

## Comparison of estimate and solution

For the uniform film the scaling argument and the solution agree, because the scaling argument already contains the full exponential law. For the islands the estimate of 0.20 is low by 0.0125, which is 6 percent of the solution. The missing part is the current $cx^2$ that still penetrates the islands.

Squaring the total signal would give 0.09 for the islands too. To see what this leaves out, let $T$ be the local transmission at normal emission, and let angle brackets denote an average over the surface. For any film whose thickness varies slowly along the surface, $R(0)=\langle T\rangle$. At 60° each local transmission is squared, so

$$R(60^\circ)=\langle T^2\rangle=\langle T\rangle^2+\left(\langle T^2\rangle-\langle T\rangle^2\right)=R(0)^2+\operatorname{Var}T .$$

The excess over 0.09 is the variance of the local transmission. For the islands, $T$ equals 1 on a fraction $1-c$ and $x$ on a fraction $c$. The variance of such a two-valued quantity is

$$\operatorname{Var}T=c(1-c)(1-x)^2=0.80\times0.20\times0.875^2=0.1225,$$

and $0.09+0.1225=0.2125$, as before.

This form also gives bounds. A variance is not negative, and $T^2\le T$ because $0\le T\le1$. Therefore

$$0.09\le R(60^\circ)\le0.30$$

for any slowly varying thickness that gives $R(0)=0.30$.

If the coverage is held at 0.80 but the island heights differ, the mean island transmission must still be 0.125. The mean of its square is then at least $0.125^2$, so 0.2125 is the lowest possible signal for wide islands at this coverage. In 200 randomly drawn height distributions with the same coverage and normal signal, the 60° signal lay between 0.217 and 0.284, in accord with this bound.

## Reading the coverage from two angles

The island formula can be inverted. Write $b=1-R(0)$, so that $cx=c-b$ and $cx^2=(c-b)^2/c$. Then

$$R(60^\circ)=1-c+\frac{(c-b)^2}{c}
=1-c+c-2b+\frac{b^2}{c}
=1-2b+\frac{b^2}{c}.$$

Since $1-2b=2R(0)-1$, solving for $c$ gives

$$c=\frac{[1-R(0)]^2}{1-2R(0)+R(60^\circ)} .$$

A signal of 0.2125 gives $0.49/(0.40+0.2125)=0.80$, and a signal of 0.09 gives $0.49/0.49=1$. The formula presupposes wide islands of equal height with clean gaps; two signals alone do not establish that picture.

## When the islands are not wide

At 60° an electron can leave the substrate in a gap and then enter the side of an island. To size this effect, replace the islands by parallel stripes with vertical walls, repeated with period $P$, and let the emission plane be perpendicular to the stripes. The stripe width is $cP$ and the gap width is $(1-c)P$. While rising through the height $t$, an electron moves sideways by

$$s=t\tan\theta=6.24\ \text{nm}\times1.732=10.81\ \text{nm}.$$

Let $s$ be smaller than both the stripe and the gap, and define $\tau=t/(L\cos\theta)$. The starting points within one period fall into three groups:

- A length $(1-c)P-s$ lies in the gap and sends electrons out unobstructed, with transmission 1.
- A length $cP-s$ lies under a stripe and sends electrons through its full height, with transmission $e^{-\tau}$.
- Two edge zones, each of length $s$, send electrons partly through a stripe. In one zone they enter through a wall, and in the other they leave through one.

In an edge zone, the sideways distance $u$ travelled inside the film is spread evenly from 0 to $s$, and the path in the film is $u/\sin\theta$. Because $s/(L\sin\theta)=t/(L\cos\theta)=\tau$, the mean transmission there is

$$m=\frac1s\int_0^s e^{-u/(L\sin\theta)}\,du=\frac{1-e^{-\tau}}{\tau}.$$

Adding the groups and dividing by $P$ gives

$$R(\theta)=(1-c)+c\,e^{-\tau}-\frac{s}{P}\left[1+e^{-\tau}-2m\right].$$

The bracket is positive: $m$ is the mean of the convex function $e^{-v}$ over $0\le v\le\tau$, and it lies below the average $(1+e^{-\tau})/2$ of the two end values. Shadowing therefore lowers the signal in this geometry. At normal emission $s=0$, so the vertical walls have no effect and the values of $x$ and $t$ stand.

Here $\tau=2\times2.079=4.159$ and $e^{-\tau}=0.0156$, so $m=0.237$ and the bracket is 0.542. For $P=200$ nm the gap is 40 nm wide, and

$$R(60^\circ)=0.2125-\frac{10.81}{200}\times0.542=0.183 .$$

For $P=1000$ nm the signal is 0.207, and for $P=100$ nm it is 0.154. Tracing straight rays through the stripes agrees with the formula within 0.0005 for all three periods. If the wide-island inversion is applied to these signals, it returns coverages of 0.81, 0.84 and 0.88 for periods of 1000, 200 and 100 nm, although the true coverage is 0.80 throughout.

In the opposite limit, $s\gg P$, each slanted ray crosses many stripes and spends a fraction $c$ of its path in the film. The signal then tends to $e^{-ct/(L\cos\theta)}$. Since $ct=4.99$ nm exceeds the uniform thickness of 3.61 nm, this is below 0.09. The lower bound found above thus belongs to slowly varying films and fails for fine, steep structures.

## The numbers beside a real film

Fluorocarbon layers a few nanometres thick do occur in plasma etching, so both thicknesses found here are of a realistic order. The value of $L$ is rough, but within the wide-feature model it changes the inferred thicknesses and not the 60° signals. For stripes of a given period it does matter: a larger $L$ means taller islands, a longer sideways path and more shadowing. Real islands have sloping sides and irregular outlines, so the stripe results indicate the size of the edge effect for steep sides and are not a correction to apply directly. The effect also depends on the azimuth: for stripes it shrinks as the emission plane turns towards the stripe direction and vanishes along it. For the 100 nm period, shadowing lowers the island signal by 28 percent of its wide-island value. Unequal island heights act the other way: the highest signal among the random draws, 0.284, is 34 percent above 0.2125. That value is not a limit: a mixture of very thin and nearly opaque islands at the same coverage brings the signal close to 0.30.

For the values given below, three further effects each change the wide-island signal by less than 0.004:

- **Acceptance angle.** A cone of 10° half-angle, with all its directions weighted equally in the bare signal and the thicknesses refitted to the normal signal, gives 0.091 for the uniform film and 0.214 for wide islands.
- **Angle error.** With the thicknesses held fixed, true angles of 58° and 62° give 0.103 and 0.077 for the uniform film, a change of about 15 percent of 0.09. The islands give 0.216 and 0.210.
- **Elastic scattering.** A transport model with one electron speed and isotropic scattering gives 0.095 and 0.215, again after refitting at normal emission. It assumes that a collision is elastic with probability 0.10 in the film and 0.30 in the substrate, both rough values.

None of these three changes closes the gap between 0.09 and 0.2125. Fine island structure can narrow it, close it or even reverse it (for the stripes above, the signal falls through 0.09 near $P\approx48$ nm and tends to 0.036 for $s\gg P$), so a low signal at 60° does not by itself prove that the film is continuous.

The distinction matters for selectivity where the film is what protects the substrate from etching. The same 30 percent signal at normal emission is compatible with a continuous layer of 3.61 nm and with a surface of which one fifth has no film at all. The full set of computed values is in the numerical output below.

## Computed results

```
INPUTS (signals are fractions of bare signal at same angle)
attenuation length, rough: 3.0 nm
normal-emission signal: 0.30
island coverage: 0.80
emission angle: 60 degrees
UNIFORM FILM
thickness / attenuation length: 1.2040
thickness: 3.61 nm
signal at 60 degrees: 0.0900
WIDE FLAT ISLANDS
normal transmission of an island: 0.1250
island transmission at 60 degrees: 0.015625
height / attenuation length: 2.0794
height: 6.24 nm
film amount averaged over surface: 4.99 nm
signal at 60 degrees: 0.2125
island signal / uniform signal: 2.36
variance of local transmission: 0.1225
unequal heights, lowest signal found: 0.2173
unequal heights, highest signal found: 0.2842
EDGE SHADOWING, stripes across the emission plane
sideways travel over island height: 10.81 nm
period 100 nm: gap 20 nm, signal 0.1539, apparent coverage 0.885
period 200 nm: gap 40 nm, signal 0.1832, apparent coverage 0.840
period 1000 nm: gap 200 nm, signal 0.2066, apparent coverage 0.808
OTHER NEGLECTED EFFECTS, signals at 60 degrees
cone half-angle: 10 degrees
cone average, uniform: 0.0911
cone average, islands: 0.2138
true angle 58 degrees: uniform 0.1031, islands 0.2158
true angle 62 degrees: uniform 0.0770, islands 0.2095
rough albedos: film 0.10, substrate 0.30
elastic scattering, uniform: 0.0950
elastic scattering, islands: 0.2148
forward / reciprocal transport signal: 0.997
```
